# Equilibrium hole density in aluminium-doped 4H-SiC at 300 K

## Question

A uniform 4H-SiC crystal contains $N_A=1\times10^{18}\ \mathrm{cm^{-3}}$ aluminium acceptors with binding energy $E_A=0.20\ \mathrm{eV}$. The effective density of states of the valence band is $N_V=2.5\times10^{19}\ \mathrm{cm^{-3}}$. The crystal is in thermal equilibrium at $T=300\ \mathrm{K}$, where $kT=0.025852\ \mathrm{eV}$. There are no donors until part (f).

Energies are measured upward from the valence-band edge, and $E_F$ is the Fermi level. Take $N_V$ as the total for the valence band at 300 K and $E_A$ as the effective binding energy at the stated doping. An acceptor binds at most one hole, in any of $g=4$ states of equal energy. This number counts two upper valence bands, whose splitting is neglected, times two spin states. Excited acceptor states and an impurity band are also neglected.

**(a)** Relate the free-hole density $p$ to $E_F$ in the dilute limit, and find the leading error of that relation.

**(b)** Find the density $N_A^-$ of ionised acceptors as a function of $E_F$.

**(c)** Derive a closed formula for $p$ and evaluate it.

**(d)** Find the limits of weak and of nearly complete ionisation, and discuss how $p$ depends on doping.

**(e)** Find $E_F$ and check the approximations made for free carriers.

**(f)** How sensitive is $p$ to $E_A$ and $g$, and what do $N_D=1\times10^{16}\ \mathrm{cm^{-3}}$ fully ionised donors change?

## Model answers

### (a) Free holes

A hole is a missing electron. At an energy $xkT$ below the band edge, the probability that an electron is missing is

$$
1-\frac{1}{1+e^{(-xkT-E_F)/kT}}=\frac{1}{1+e^{x+\eta}},\qquad \eta=\frac{E_F}{kT}.
$$

For a parabolic band the density of states is proportional to $\sqrt{x}$. With the usual normalisation of $N_V$,

$$
p=N_V\frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt{x}\,dx}{1+e^{x+\eta}} .
$$

When $E_F$ lies well above the band edge, $e^{-\eta}$ is small and

$$
\frac{1}{1+e^{x+\eta}}=e^{-(x+\eta)}-e^{-2(x+\eta)}+\dots
$$

Since $\int_0^\infty\sqrt{x}\,e^{-nx}dx=\sqrt\pi/(2n^{3/2})$, integration term by term gives

$$
p=N_V\left[e^{-\eta}-\frac{e^{-2\eta}}{\sqrt8}+\dots\right].
$$

The dilute, or Boltzmann, relation is therefore

$$
p=N_Ve^{-E_F/kT}. \tag{1}
$$

At a given $E_F$ it is too large by a relative amount $e^{-E_F/kT}/\sqrt8$, to leading order.

### (b) Ionised acceptors

An ionised acceptor holds an additional electron at energy $E_A$ and is negatively charged. Give this state the statistical weight 1. To make the acceptor neutral, the electron is moved from the level to the reservoir at $E_F$, which changes the energy by $E_F-E_A$. Each neutral state thus has weight $e^{-(E_F-E_A)/kT}$, and there are $g$ of them. The ionised fraction is the weight of the ionised state divided by the sum of all weights:

$$
N_A^-=\frac{N_A}{1+g\,e^{(E_A-E_F)/kT}}. \tag{2}
$$

Raising $E_F$ favours the state with the additional electron, so $N_A^-$ grows, as the sign in the exponent requires.

States with two bound holes are absent because the model assumes that their mutual repulsion makes them too costly. If a second hole could be bound appreciably, positively charged acceptors would enter both this sum and the charge balance, and (2) would need to be extended.

### (c) Hole density

Without donors, and with electrons neglected, charge neutrality requires $p=N_A^-$. Equation (1) gives $e^{-E_F/kT}=p/N_V$, so the second term in the denominator of (2) becomes

$$
g\,e^{E_A/kT}\frac{p}{N_V}=\frac{p}{N_1},\qquad
N_1=\frac{N_V}{g}e^{-E_A/kT}. \tag{3}
$$

Neutrality then reads

$$
p=\frac{N_A}{1+p/N_1}.
$$

Multiplying by $N_1+p$ gives $p(N_1+p)=N_1N_A$, which can be written in two ways:

$$
\frac{p^2}{N_A-p}=N_1,\qquad p^2+N_1p-N_1N_A=0. \tag{4}
$$

The first is a mass-action law for the reaction in which a neutral acceptor becomes a negative acceptor and a free hole. In the quadratic, the product of the roots is $-N_1N_A<0$, so one root is positive, and a density must be positive:

$$
p=\frac{-N_1+\sqrt{N_1^2+4N_1N_A}}{2}=\frac{N_1}{2}(S-1),\qquad
S=\sqrt{1+\frac{4N_A}{N_1}} .
$$

Multiplying and dividing by $S+1$, and using $S^2-1=4N_A/N_1$, gives

$$
p=\frac{2N_A}{1+\sqrt{1+4N_A/N_1}}. \tag{5}
$$

This form avoids subtracting nearly equal numbers when $N_A\ll N_1$.

For the stated crystal, $E_A/kT=7.7363$ and $e^{-E_A/kT}=4.3666\times10^{-4}$. Hence

$$
N_1=(6.250\times10^{18})(4.3666\times10^{-4})\ \mathrm{cm^{-3}}
=2.729\times10^{15}\ \mathrm{cm^{-3}} .
$$

Then $4N_A/N_1=1465.7$ and $S=38.297$, so

$$
p=\frac{2\times10^{18}}{39.297}\ \mathrm{cm^{-3}}
\approx5.1\times10^{16}\ \mathrm{cm^{-3}}
=5.1\times10^{22}\ \mathrm{m^{-3}} .
$$

About 5.1 percent of the acceptors are ionised. Setting $p=N_A$ would overestimate the hole density by a factor of about 20.

### (d) Limits and dependence on doping

**Weak ionisation.** If $N_A\gg N_1$, the square root in (5) dominates the denominator and

$$
p\simeq\sqrt{N_1N_A}=\sqrt{\frac{N_VN_A}{g}}\;e^{-E_A/2kT}. \tag{6}
$$

The exponent contains half the binding energy because each ionisation produces both a free hole and a negative acceptor. Their densities are equal here, so the mass-action law fixes $p^2$.

The error of (6) follows from (4). With $f=p/N_A$, the law gives $p^2=N_1N_A(1-f)$, so the estimate exceeds $p$ by the factor $1/\sqrt{1-f}$. Here the estimate is $5.22\times10^{16}\ \mathrm{cm^{-3}}$, which is 2.6 percent above the result of (5).

**Nearly complete ionisation.** If $N_A\ll N_1$, then $S\simeq1+2N_A/N_1$ and

$$
p\simeq\frac{2N_A}{2+2N_A/N_1}\simeq N_A\left(1-\frac{N_A}{N_1}\right).
$$

Few holes are then available for capture, and nearly every acceptor is ionised.

The crossover can be located by setting $p=N_A/2$ in (4), which gives $N_A=2N_1\approx5.5\times10^{15}\ \mathrm{cm^{-3}}$. With $E_A$ held at 0.20 eV, equation (5) gives:

| $N_A$ (cm$^{-3}$) | $p$ (cm$^{-3}$) | ionised |
|---|---|---|
| $10^{15}$ | $7.8\times10^{14}$ | 78 % |
| $10^{16}$ | $4.0\times10^{15}$ | 40 % |
| $10^{17}$ | $1.5\times10^{16}$ | 15 % |
| $10^{18}$ | $5.1\times10^{16}$ | 5.1 % |

The last tenfold increase in doping raises $p$ by a factor of 3.3, close to the factor $\sqrt{10}\approx3.2$ expected from (6). The table and this factor hold only at fixed $E_A$. In a real crystal the effective binding energy falls with doping: a rough Debye-screening estimate with relative permittivity 9.7 gives a lowering of about 2 meV in the first row and about 13 meV in the last. By part (f) such shifts are not negligible, so each row needs its own $E_A$.

### (e) Fermi level and checks

Equation (1) gives

$$
E_F=kT\ln\frac{N_V}{p}=6.197\,kT=0.160\ \mathrm{eV}.
$$

The Fermi level is 0.040 eV below the acceptor level. From (2), the ratio of neutral to ionised acceptors is $4e^{0.0398/0.025852}\approx18.6$, in agreement with the small ionised fraction.

At this $E_F$ the Boltzmann relation overestimates the free-hole density by 0.07 percent. The error in the final $p$ is about half as large. To see why, let the true free-hole density be $N_Vz(1-\delta)$, with $z=e^{-E_F/kT}$ and $\delta\ll1$. For weak ionisation, (2) gives $N_A^-\simeq C/z$, where $C=N_Ae^{-E_A/kT}/g$. Neutrality makes both expressions equal to $p$. Their product is

$$
p^2\simeq N_VC(1-\delta),\qquad
p\simeq\sqrt{N_VC}\left(1-\frac{\delta}{2}\right).
$$

A numerical solution of neutrality with the full Fermi integral confirms this: formula (5) lies 0.035 percent above it. That solution also sums over all hole configurations of an acceptor, with a repulsion of 1 eV per pair of holes. It therefore tests the algebra and the Boltzmann approximation within the model, but not the assumption of strong repulsion. The 0.035 percent is not the accuracy of $p$ for a real crystal. If the repulsion were only 0.19 to 0.20 eV, positively charged acceptors would lower $p$ by about 0.5 to 4 percent, depending on the number of two-hole states. Hydrogen-like excited states would lower it by roughly 1 percent.

For electrons, $n=N_Ce^{-(E_g-E_F)/kT}$, where $E_g$ is the band gap and $N_C$ the effective density of states of the conduction band. The gap of 4H-SiC is roughly 3.2 eV. A smaller gap of 3.0 eV and a deliberately high $N_C=10^{20}\ \mathrm{cm^{-3}}$ give an upper estimate of $2\times10^{-28}\ \mathrm{cm^{-3}}$. Electrons are negligible in the charge balance.

### (f) Sensitivity and compensation

**Binding energy.** Take the logarithm of the mass-action law, $2\ln p-\ln(N_A-p)=\ln N_1$, and differentiate at fixed $N_A$, $N_V$, $g$ and $T$:

$$
\left(\frac{2}{p}+\frac{1}{N_A-p}\right)dp=-\frac{dE_A}{kT}.
$$

The bracket equals $(2N_A-p)/[p(N_A-p)]$. Therefore

$$
\frac{d\ln p}{dE_A}=-\frac{1}{kT}\frac{N_A-p}{2N_A-p}
=-\frac{1}{kT}\frac{1-f}{2-f}\approx-18.8\ \mathrm{eV^{-1}}. \tag{7}
$$

A change of 0.01 eV thus changes $\ln p$ by about 0.19. Direct use of (5) gives $6.1\times10^{16}\ \mathrm{cm^{-3}}$ for $E_A=0.19$ eV, an increase of 21 percent, and $4.2\times10^{16}\ \mathrm{cm^{-3}}$ for 0.21 eV, a decrease of 17 percent. The changes are unequal because $p$ varies nearly exponentially with $E_A$. This sensitivity far exceeds the error from Boltzmann statistics. The value of $N_V$ matters as well, since (6) gives $p\propto\sqrt{N_V}$. The stated $N_V$ corresponds to a density-of-states mass of $1.0\,m_0$. A mass of $1.5\,m_0$ would give $p=6.8\times10^{16}\ \mathrm{cm^{-3}}$, so $E_A$, $g$ and $N_V$ should be taken from one consistent analysis of the material.

**Degeneracy.** Replacing $g=4$ by $g=2$ doubles $N_1$. The result is $7.1\times10^{16}\ \mathrm{cm^{-3}}$, an increase of 40 percent, close to the factor $\sqrt2$ from (6). The choice $g=4$ requires the neglected splitting of the two upper bands to be small compared with $kT$, and this is only roughly met. If the four states split into two pairs separated by $\Delta$, with $E_A$ the binding energy of the more strongly bound pair, $g$ is replaced by $2+2e^{-\Delta/kT}$. For $\Delta=7$ meV, of the order of the spin-orbit splitting in 4H-SiC, this is 3.5, and $p$ rises by about 6 percent at fixed $N_V$.

**Donors.** Each ionised donor adds one positive charge, so neutrality becomes $p+N_D=N_A^-$. With (2) and (3),

$$
(p+N_D)(N_1+p)=N_1N_A .
$$

Moving $N_1(p+N_D)$ to the right-hand side gives

$$
p(p+N_D)=N_1(N_A-N_D-p), \tag{8}
$$

or $p^2+(N_1+N_D)p-N_1(N_A-N_D)=0$. For $N_D<N_A$ the positive root is

$$
p=-\frac{N_1+N_D}{2}+\sqrt{\left(\frac{N_1+N_D}{2}\right)^2+N_1(N_A-N_D)} .
$$

For $N_D=1\times10^{16}\ \mathrm{cm^{-3}}$, the first term is $-0.636\times10^{16}\ \mathrm{cm^{-3}}$ and the square root is $5.237\times10^{16}\ \mathrm{cm^{-3}}$. Thus $p=4.6\times10^{16}\ \mathrm{cm^{-3}}$. Donors amounting to 1 percent of the acceptors lower the hole density by 9.6 percent, because their density must be compared with the free holes rather than with all acceptors.

Stronger compensation also changes the temperature dependence. If $N_D$ is much larger than both $N_1$ and $p$, and $p\ll N_A-N_D$, equation (8) reduces to

$$
p\simeq N_1\frac{N_A-N_D}{N_D}.
$$

The density of negative acceptors is then fixed mainly by the donors. The mass-action law determines $p$ instead of $p^2$, and the exponent contains the full $E_A$ instead of $E_A/2$.

## Computed values

```
Temperature: 300 K
Thermal energy kT: 0.025852 eV
Acceptor density NA: 1.00e+18 cm^-3
Valence density NV: 2.50e+19 cm^-3
Binding energy EA: 0.20 eV
Degeneracy g: 4 (dimensionless)
EA/kT: 7.7363 (dimensionless)
exp(-EA/kT): 4.3666e-04 (dimensionless)
NV/g: 6.250e+18 cm^-3
N1: 2.7292e+15 cm^-3
4 NA/N1: 1465.66 (dimensionless)
Square root in p: 38.2969 (dimensionless)
Hole density p, formula: 5.0895e+16 cm^-3
Hole density p, formula: 5.0895e+22 m^-3
Hole density p, numerical: 5.0877e+16 cm^-3
Formula minus numerical: 0.035 percent
Ionised fraction p/NA: 5.089 percent
Neutral acceptors NA-p: 9.4911e+17 cm^-3
Full ionisation over p: 19.65 (ratio)
Weak-ionisation estimate: 5.2241e+16 cm^-3
Its excess over p: 2.65 percent
Fermi level EF, formula: 0.16020 eV
Fermi level EF, numerical: 0.16019 eV
EF/kT: 6.197 (dimensionless)
EA-EF: 0.03980 eV
Neutral/ionised ratio: 18.648 (ratio)
Boltzmann error at fixed EF: 0.0719 percent
Gap used in electron bound: 3.0 eV
NC used in electron bound: 1.0e+20 cm^-3
Electron density bound: 2.0e-28 cm^-3
d ln p/dEA, formula: -18.836 per eV
d ln p/dEA, numerical: -18.829 per eV
p for EA = 0.19 eV: 6.1411e+16 cm^-3
  change: 20.66 percent
p for EA = 0.21 eV: 4.2138e+16 cm^-3
  change: -17.21 percent
p for g = 2: 7.1202e+16 cm^-3
  change: 39.90 percent
Donor density ND: 1.0e+16 cm^-3
p with these donors: 4.6003e+16 cm^-3
  change: -9.61 percent
NA = 1e+15 cm^-3: p = 7.7814e+14 cm^-3, ionised 77.81 percent
NA = 1e+16 cm^-3: p = 4.0348e+15 cm^-3, ionised 40.35 percent
NA = 1e+17 cm^-3: p = 1.5212e+16 cm^-3, ionised 15.21 percent
NA = 1e+18 cm^-3: p = 5.0895e+16 cm^-3, ionised 5.09 percent
```
